**Breakdown time of an insulating skin on a sputtering target**

The program examines $t_b=\varepsilon E_b/J$ with $J=(1+\gamma)J_i$, where $\varepsilon$ is the permittivity of the skin, $E_b$ its dielectric strength, $J_i$ the ion current density and $\gamma$ the number of secondary electrons per ion. It asserts that an image-charge sum reproduces the field $\sigma/\varepsilon$ of a surface charge density $\sigma$ for thicknesses from 2 to 500 nm, and that charging by ions arriving at random times, with their charge spread evenly over a patch and every secondary electron assumed to escape, agrees with $t_b$ within 2% at 5 and 50 nm. Numerical integration is compared with the closed forms for the sheath field, returning electrons, a constant-voltage supply and ohmic leakage, including cases that must never break down. Further assertions cover the lowering of trap barriers, the WKB exponent and the Fowler–Nordheim limit of the tunnelling current. For rough hBN-like values the output gives a critical charge of 1.77 µC/cm² and a breakdown time of 177 µs. In a uniform field, with an assumed barrier of 3 eV and a tunnelling mass of half the electron mass, tunnelling takes 1% of the current at 2.6 nm. Where the charged area is much wider than the sheath, skins thicker than 769 nm float before they can break down. With a constant-voltage supply and an assumed discharge exponent of 8, the time rises to 313 µs at 100 nm, which shows how the result fails when $J$ is not constant.

## Numerical verification

```python
"""
Result under test: an insulating skin on a sputtering cathode breaks down after
    t_b = eps * E_b / J,   J = (1 + gamma) * J_i,
independent of skin thickness d while E_b and J are constant.
Symbols (SI inside the program):
  eps    permittivity of the skin         E_b   dielectric strength
  J_i    arriving ion current density     gamma secondary electrons per ion
  J      net charging current density     d     skin thickness
  V0     plasma potential minus metal     T_e   electron temperature in volts
  V_f    floating sheath voltage          rho   resistivity of the skin
Material values are rough typical ones for an hBN-like skin; trap and barrier
values are assumed model inputs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, simpson
from scipy.optimize import brentq, minimize_scalar

q, m_e, h, hbar = const.e, const.m_e, const.h, const.hbar
eps0, k_B = const.epsilon_0, const.k
nm = 1e-9

# ---------------- inputs ----------------
eps_r, eps_r_inplane, eps_r_optical = 4.0, 7.0, 3.0
E_b = 5e8                 # V/m  (5 MV/cm)
J = 100.0                 # A/m2 (10 mA/cm2)
gamma = 0.1
V0, T_e = 400.0, 3.0      # V
d_skin = 5 * nm
temperature = 400.0       # K
ion_mass = 39.95 * const.atomic_mass
discharge_exponent = 8.0  # J proportional to (sheath voltage)**exponent
trap_depth = 1.7          # eV
trap_density, mobility = 1e25, 1e-6   # 1/m3, m2/(V s)
barrier, mass_ratio = 3.0, 0.5        # eV, tunnelling mass / m_e
sputter_yield, atom_density = 1.0, 1e29
strength_exponent = 0.3   # E_b proportional to d**(-exponent)

eps = eps_r * eps0
J_i = J / (1 + gamma)
t_b = eps * E_b / J
sigma_b = eps * E_b


# ---------------- field of the surface charge from Coulomb's law ----------
def disc_field_ratio(d, radius):
    """Field at the metal under the centre of a uniformly charged disc lying on
    the skin, from image charges, divided by (charge density / eps)."""
    reflect = (eps - eps0) / (eps + eps0)
    m = np.arange(200)
    height = (2 * m + 1) * d
    one_disc = 1 - height / np.hypot(height, radius)
    return 2 * eps / (eps + eps0) * np.sum((-reflect) ** m * one_disc)


for d in (2 * nm, 5 * nm, 50 * nm, 500 * nm):
    assert abs(disc_field_ratio(d, 1e-2) - 1) < 1e-4
edge_loss = 1 - disc_field_ratio(d_skin, 1e-6)
assert abs(edge_loss / (d_skin / (1e-6 * eps_r)) - 1) < 0.02

# ---------------- sheath field at the surface -----------------------------
E_sheath = np.sqrt(2 * J_i / eps0 * np.sqrt(2 * ion_mass * V0 / q))


def sheath_rhs(x, y):
    return [y[1], J_i / (eps0 * np.sqrt(2 * q * y[0] / ion_mass))]


def sheath_end(x, y):
    return y[0] - V0


sheath_end.terminal = True
sheath = solve_ivp(sheath_rhs, (0, 5e-3), [1e-6 * V0, 0.0], events=sheath_end,
                   method="LSODA", rtol=1e-9, atol=1e-10)
assert sheath.status == 1
# starting at a millionth of V0 with zero field costs about 5e-4
assert abs(sheath.y[1, -1] / E_sheath - 1) < 2e-3
sheath_share = eps0 * E_sheath / sigma_b

# ---------------- random arrival of single ions ---------------------------
rng = np.random.default_rng(7)
patch_radius = 1e-6
patch_area = np.pi * patch_radius ** 2
random_times = {}
for d in (5 * nm, 50 * nm):
    n_ions = int(1.2 * sigma_b * patch_area / (q * (1 + gamma)))
    arrival = np.cumsum(rng.exponential(q / (J_i * patch_area), n_ions))
    charge = q * np.cumsum(1 + (rng.random(n_ions) < gamma))
    field = charge / (patch_area * eps) * disc_field_ratio(d, patch_radius)
    assert field[-1] > E_b
    random_times[d] = arrival[np.argmax(field >= E_b)]
    # edge loss (up to 1.3 %) and shot noise (about 0.2 %) set the tolerance
    assert abs(random_times[d] / t_b - 1) < 0.02
# if all secondary electrons escape, leaving them out is visibly wrong
assert abs(random_times[5 * nm] / (eps * E_b / J_i) - 1) > 0.05


# ---------------- numerical charging with any net current -----------------
def charging_time(net_current, longest=50.0):
    """Time until the field reaches E_b, or nan if it never does."""
    def rhs(s, y):
        return [net_current(y[0] * E_b) / J]

    def broken(s, y):
        return y[0] - 1

    broken.terminal = True
    run = solve_ivp(rhs, (0, longest), [0.0], events=broken,
                    method="LSODA", rtol=1e-9, atol=1e-11)
    assert run.status >= 0
    return run.t_events[0][0] * t_b if run.status == 1 else np.nan


# electrons returning to the surface near floating potential
V_f = T_e * np.log(np.sqrt(ion_mass / (2 * np.pi * m_e))
                   / (np.exp(-0.5) * (1 + gamma)))
# check: random electron flux balances ion flux plus emission at V_f
n_test = 1e16
electron_flux = n_test / 4 * np.sqrt(8 * q * T_e / (np.pi * m_e)) * np.exp(-V_f / T_e)
ion_flux = np.exp(-0.5) * n_test * np.sqrt(q * T_e / ion_mass)
assert abs(electron_flux / ((1 + gamma) * ion_flux) - 1) < 1e-9
d_max = (V0 - V_f) / E_b


def return_current(d):
    return lambda E: J * (1 - np.exp(-(V0 - E * d - V_f) / T_e))


def return_time(d):
    u0 = V0 - V_f
    u1 = u0 - E_b * d
    return t_b + eps * T_e / (J * d) * np.log(
        (1 - np.exp(-u0 / T_e)) / (1 - np.exp(-u1 / T_e)))


for d in (5 * nm, 100 * nm, 0.99 * d_max, 0.999 * d_max):
    assert abs(charging_time(return_current(d)) / return_time(d) - 1) < 1e-5
assert np.isnan(charging_time(return_current(1.02 * d_max)))


# fully coated target on a constant-voltage supply
def falling_time(d):
    n, x = discharge_exponent, E_b * d / V0
    return eps * V0 / ((n - 1) * J * d) * ((1 - x) ** (1 - n) - 1)


for d in (5 * nm, 100 * nm):
    numeric = charging_time(lambda E: J * (1 - E * d / V0) ** discharge_exponent)
    assert abs(numeric / falling_time(d) - 1) < 1e-5
first_order = discharge_exponent * E_b * d_skin / (2 * V0)
assert abs((falling_time(d_skin) / t_b - 1) / first_order - 1) < 0.05

# ohmic leakage
rho_min = E_b / J


def ohmic_time(rho):
    return -eps * rho * np.log(1 - E_b / (J * rho))


for factor in (1.5, 10.0):
    numeric = charging_time(lambda E: J - E / (factor * rho_min))
    assert abs(numeric / ohmic_time(factor * rho_min) - 1) < 1e-5
assert np.isnan(charging_time(lambda E: J - E / (0.95 * rho_min)))

# field-assisted leakage from traps in an isotropic skin: only electrons passing
# over the lowered barrier; tunnelling from the traps is left out and can be far larger
eps_opt = eps_r_optical * eps0
kT = k_B * temperature / q


def trap_lowering(E):
    return np.sqrt(q * max(E, 0.0) / (np.pi * eps_opt))


top = minimize_scalar(lambda r: q / (4 * np.pi * eps_opt * r * nm) + E_b * r * nm,
                      bounds=(0.05, 20), method="bounded",
                      options={"xatol": 1e-9})
assert abs(top.fun / trap_lowering(E_b) - 1) < 1e-6


def trap_current(E, depth):
    return q * mobility * trap_density * E * np.exp(-(depth - trap_lowering(E)) / kT)


critical_depth = trap_lowering(E_b) + kT * np.log(q * mobility * trap_density * E_b / J)
assert np.isnan(charging_time(lambda E: J - trap_current(E, critical_depth - 0.02)))
assert np.isfinite(charging_time(lambda E: J - trap_current(E, critical_depth + 0.02)))
trap_time = charging_time(lambda E: J - trap_current(E, trap_depth))

# tunnelling through the tilted barrier, all surface states taken as empty
mass = mass_ratio * m_e


def wkb_exponent(w, d):
    """w: energy below the Fermi level of the metal, J."""
    start = barrier * q + w
    end = np.maximum(start - q * E_b * d, 0.0)
    return 4 * np.sqrt(2 * mass) / (3 * hbar * q * E_b) * (start ** 1.5 - end ** 1.5)


def tunnel_current(d):
    w = np.linspace(0, 3 * q, 6001)
    return 4 * np.pi * m_e * q / h ** 3 * simpson(w * np.exp(-wkb_exponent(w, d)), x=w)


action = quad(lambda z: 2 / hbar * nm
              * np.sqrt(2 * mass * q * (barrier + 0.1 - E_b * z * nm)), 0, 2)[0]
assert abs(action / wkb_exponent(0.1 * q, 2 * nm) - 1) < 1e-8
fowler_nordheim = (q ** 3 * E_b ** 2 / (8 * np.pi * h * barrier * q * mass_ratio)
                   * np.exp(-4 * np.sqrt(2 * mass) * (barrier * q) ** 1.5
                            / (3 * hbar * q * E_b)))
# the limit formula drops terms of relative size about 2 %
assert abs(tunnel_current(20 * nm) / fowler_nordheim - 1) < 0.05
d_min = brentq(lambda d: np.log(tunnel_current(d) / (0.01 * J)), 0.5 * nm, 5 * nm)
assert d_min < d_skin < d_max

# removal of the skin while it charges
ion_dose = J_i * t_b / q
removed = sputter_yield * ion_dose / atom_density
assert removed < 0.01 * d_skin

# ---------------- printed numbers ----------------
us = 1e6


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("INPUTS (rough or assumed)")
show("relative permittivity, normal to planes", eps_r, "")
show("relative permittivity, in plane", eps_r_inplane, "")
show("relative permittivity, optical", eps_r_optical, "")
show("dielectric strength", E_b / 1e8, "MV/cm")
show("net charging current density J", J / 10, "mA/cm2")
show("secondary electrons per ion", gamma, "")
show("plasma-to-metal voltage V0", V0, "V")
show("electron temperature", T_e, "eV")
show("skin thickness", d_skin / nm, "nm")
show("skin temperature", temperature, "K")
show("discharge exponent n", discharge_exponent, "")
show("trap depth", trap_depth, "eV")
show("trap density", trap_density / 1e6, "1/cm3")
show("mobility", mobility * 1e4, "cm2/Vs")
show("tunnel barrier", barrier, "eV")
show("tunnelling mass / electron mass", mass_ratio, "")
show("sputter yield", sputter_yield, "atoms/ion")
show("atom density of skin", atom_density / 1e6, "1/cm3")
print("MAIN RESULT")
show("ion current density J_i", J_i / 10, "mA/cm2")
show("critical surface charge", sigma_b * 100, "uC/cm2")
show("breakdown time t_b", t_b * us, "us")
show("time if secondary electrons were ignored", eps * E_b / J_i * us, "us")
show("voltage across skin at breakdown", E_b * d_skin, "V")
show("random-ion time, 5 nm, 1 um radius patch", random_times[5 * nm] * us, "us")
show("random-ion time, 50 nm, 1 um radius patch", random_times[50 * nm] * us, "us")
print("THICKNESS WINDOW")
show("uniform-field tunnelling takes 1% of J at thickness", d_min / nm, "nm", 3)
show("floating sheath voltage V_f", V_f, "V", 3)
show("largest thickness that can break down, wide area", d_max / nm, "nm", 3)
show("time at 99% of largest thickness", return_time(0.99 * d_max) * us, "us")
print("NEGLECTED EFFECTS")
show("sheath field at surface", E_sheath / 1e8, "MV/cm", 3)
show("sheath share of critical displacement", 100 * sheath_share, "%", 2)
show("edge loss, 5 nm skin, 1 um radius patch", 100 * edge_loss, "%", 2)
show("constant-voltage supply, time at 5 nm", falling_time(5 * nm) * us, "us")
show("constant-voltage supply, time at 100 nm", falling_time(100 * nm) * us, "us")
show("least resistivity for breakdown", rho_min * 100, "ohm cm", 3)
show("time at ten times that resistivity", ohmic_time(10 * rho_min) * us, "us")
show("trap barrier lowering at E_b, isotropic skin", trap_lowering(E_b), "eV", 3)
show("critical trap depth, isotropic skin, over-barrier escape only", critical_depth, "eV", 3)
show("over-barrier trap leakage at E_b / J", 100 * trap_current(E_b, trap_depth) / J, "%", 2)
show("delay by over-barrier trap leakage alone", 100 * (trap_time / t_b - 1), "%", 2)
show("uniform-field tunnel current at 5 nm", tunnel_current(d_skin) / 10, "mA/cm2", 2)
show("ion dose during t_b", ion_dose / 1e4, "1/cm2", 3)
show("skin removed during t_b", removed / nm, "nm", 2)
show("time with upright planes, same strength", t_b * eps_r_inplane / eps_r * us, "us")
show("assumed exponent of strength against thickness", strength_exponent, "")
show("time ratio 50 nm / 5 nm with that exponent", 10 ** -strength_exponent, "", 3)
print("PASS")
```

It prints:

```
INPUTS (rough or assumed)
relative permittivity, normal to planes: 4
relative permittivity, in plane: 7
relative permittivity, optical: 3
dielectric strength: 5 MV/cm
net charging current density J: 10 mA/cm2
secondary electrons per ion: 0.1
plasma-to-metal voltage V0: 400 V
electron temperature: 3 eV
skin thickness: 5 nm
skin temperature: 400 K
discharge exponent n: 8
trap depth: 1.7 eV
trap density: 1e+19 1/cm3
mobility: 0.01 cm2/Vs
tunnel barrier: 3 eV
tunnelling mass / electron mass: 0.5
sputter yield: 1 atoms/ion
atom density of skin: 1e+23 1/cm3
MAIN RESULT
ion current density J_i: 9.091 mA/cm2
critical surface charge: 1.771 uC/cm2
breakdown time t_b: 177.1 us
time if secondary electrons were ignored: 194.8 us
voltage across skin at breakdown: 2.5 V
random-ion time, 5 nm, 1 um radius patch: 177.2 us
random-ion time, 50 nm, 1 um radius patch: 179.8 us
THICKNESS WINDOW
uniform-field tunnelling takes 1% of J at thickness: 2.64 nm
floating sheath voltage V_f: 15.3 V
largest thickness that can break down, wide area: 769 nm
time at 99% of largest thickness: 177.5 us
NEGLECTED EFFECTS
sheath field at surface: 0.00611 MV/cm
sheath share of critical displacement: 0.031 %
edge loss, 5 nm skin, 1 um radius patch: 0.13 %
constant-voltage supply, time at 5 nm: 181.6 us
constant-voltage supply, time at 100 nm: 313 us
least resistivity for breakdown: 5e+08 ohm cm
time at ten times that resistivity: 186.6 us
trap barrier lowering at E_b, isotropic skin: 0.98 eV
critical trap depth, isotropic skin, over-barrier escape only: 1.53 eV
over-barrier trap leakage at E_b / J: 0.68 %
delay by over-barrier trap leakage alone: 0.043 %
uniform-field tunnel current at 5 nm: 3.8e-10 mA/cm2
ion dose during t_b: 1e+13 1/cm2
skin removed during t_b: 0.001 nm
time with upright planes, same strength: 309.9 us
assumed exponent of strength against thickness: 0.3
time ratio 50 nm / 5 nm with that exponent: 0.501
PASS
```
